# Quality factor of a phonon cavity when each mirror gains a bilayer: test program

```python
# Result under test: a lossless phonon cavity with two quarter-wave mirrors of
# N bilayers each has, to leading order at high finesse,
#   Q_N = (pi/(4 s)) (m + T_N) r^(2N),
#   T_N = (1 - r^(-2N)) (1 - s^2 r^(1-2N)) / (r - 1),
# so that Q_(N+1)/Q_N tends to r^2 as N grows.
# r: impedance ratio high/low; s: outer impedance / high impedance;
# m: spacer thickness in half waves; w: frequency / design frequency.
# Impedances are in units of the high-impedance material.
# A layer is (impedance, thickness in quarter waves).
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

r = 1.184


def mirror(n, errors=None):
    """Layers listed outward from the spacer: low, high, low, high, ..."""
    if errors is None:
        errors = np.zeros(2 * n)
    return [((1 / r if j % 2 == 0 else 1.0), 1.0 + errors[j])
            for j in range(2 * n)]


def cavity(n_left, n_right, m=1):
    return mirror(n_left)[::-1] + [(1.0, 2.0 * m)] + mirror(n_right)


def outgoing_mismatch(w, layers, z_left, z_right):
    """Zero when waves leave the stack on both sides and none enter."""
    velocity, force = 1.0 + 0j, -z_left + 0j
    for z, quarters in layers:
        phase = quarters * np.pi / 2 * w
        c, sn = np.cos(phase), np.sin(phase)
        velocity, force = (velocity * c + 1j * force / z * sn,
                           force * c + 1j * z * velocity * sn)
    return force - z_right * velocity


def mode(layers, z_left=1.0, z_right=1.0):
    """Complex mode frequency by the secant method, started at w = 1."""
    w0, w1 = 1.0 + 0j, 1.0 - 1e-5j
    f0 = outgoing_mismatch(w0, layers, z_left, z_right)
    step = 1.0
    for _ in range(60):
        f1 = outgoing_mismatch(w1, layers, z_left, z_right)
        if f1 == f0:
            break
        step = -f1 * (w1 - w0) / (f1 - f0)
        w0, f0, w1 = w1, f1, w1 + step
        if abs(step) < 1e-15:
            break
    assert abs(step) < 1e-11 and w1.imag < 0 and abs(w1.real - 1) < 0.03
    return w1


def quality(layers, z_left=1.0, z_right=1.0):
    w = mode(layers, z_left, z_right)
    return w.real / (2 * abs(w.imag))


def input_impedance(w, layers, load):
    """Impedance seen at the first layer, with the load behind the last."""
    value = load + 0j
    for z, quarters in reversed(layers):
        phase = quarters * np.pi / 2 * w
        c, sn = np.cos(phase), np.sin(phase)
        value = z * (value * c - 1j * z * sn) / (z * c - 1j * value * sn)
    return value


def delay_coefficient(n, s):
    return (1 - r**(-2 * n)) * (1 - s**2 * r**(1 - 2 * n)) / (r - 1)


def quality_formula(n, m=1, s=1.0):
    return np.pi / (4 * s) * (m + delay_coefficient(n, s)) * r**(2 * n)


# Mirror impedance and its slope against detuning, by finite differences
for n, s in ((1, 0.8), (6, 0.8), (20, 1.0)):
    stack, h = mirror(n), 1e-6
    assert abs(input_impedance(1.0, stack, s) / (s * r**(-2*n)) - 1) < 1e-9
    slope = (input_impedance(1 + 2*h/np.pi, stack, s)
             - input_impedance(1 - 2*h/np.pi, stack, s)) / (2 * h)
    assert abs(slope + 1j * delay_coefficient(n, s)) < 1e-6

# Complex mode frequency from the layer equations against the formula
N = 20
q = {n: quality(cavity(n, n)) for n in (5, 6, 10, 11, 16, 20, 21, 24, 30, 31)}
error = {n: abs(quality_formula(n) / q[n] - 1) for n in (16, 20, 24)}
assert error[20] < 1e-4
assert error[24] < 0.03 * error[16]
assert abs(quality(cavity(N, N, 2), 0.8, 0.8)
           / quality_formula(N, 2, 0.8) - 1) < 2e-4
ratio = {n: q[n + 1] / q[n] for n in (5, 10, 20, 30)}
assert abs(ratio[30] / r**2 - 1) < 1e-4
assert abs(ratio[20] / r**2 - 1) < 2e-3
assert abs(ratio[5] / r**2 - 1) > 0.02  # low finesse departs from the limit

# Linewidth of the transmission peak at real frequency
full = cavity(N, N)


def transmission(w):
    z = input_impedance(w, full, 1.0)
    return 1 - abs((z - 1) / (z + 1))**2


half = lambda w: transmission(w) - 0.5
upper = brentq(half, 1.0, 1 + 3 / q[N], xtol=1e-14)
lower = brentq(half, 1 - 3 / q[N], 1.0, xtol=1e-14)
q_line = 1 / (upper - lower)
assert abs(q_line / q[N] - 1) < 1e-3

# One mirror only, free top surface, and the dual layer order
one_limit = 2 / (1 + r**-2)
one_ratio = quality(cavity(30, 31)) / q[30]
assert abs(one_ratio / one_limit - 1) < 1e-3
q_free = [quality(cavity(n, n), 1.0, 0.0) for n in (N, N + 1)]
free_formula = np.pi / 4 * r**(2*N) * (
    2 + delay_coefficient(N, 1.0) + delay_coefficient(N, 0.0))
assert abs(q_free[0] / free_formula - 1) < 2e-4


def dual_cavity(n):
    side = [(1.0, 1.0), (1 / r, 1.0)] * n
    return side[::-1] + [(1 / r, 2.0)] + side


dual_ratio = quality(dual_cavity(31)) / quality(dual_cavity(30))
assert abs(dual_ratio / r**2 - 1) < 1e-3

# GaAs/AlAs example; rough typical material values
frequency = 20e9
rho_gaas, rho_alas = 5320.0, 3760.0
speed_gaas, shear_gaas = 4730.0, 3300.0
speed_alas = rho_gaas * speed_gaas / (r * rho_alas)
d_gaas = speed_gaas / (4 * frequency)
d_alas = speed_alas / (4 * frequency)
z_mirror = input_impedance(1.0, mirror(N), 1.0).real
leak = 1 - ((1 - z_mirror) / (1 + z_mirror))**2
finesse = np.pi * np.sqrt(1 - leak) / leak
lifetime = q[N] / (2 * np.pi * frequency)


# Thickness errors: a systematic one, then random whole monolayers
def cavity_with_errors(n, left, right):
    return (mirror(n, left)[::-1] + [(1.0, 2.0)] + mirror(n, right))


thick = np.tile([0.01, 0.0], N + 1)
w_thick = mode(cavity_with_errors(N, thick, thick))
q_thick = [quality(cavity_with_errors(n, thick, thick)) for n in (N, N + 1)]
thick_ratio = q_thick[1] / q_thick[0]
monolayer = 0.283e-9
rng = np.random.default_rng(7)
unit = np.tile([monolayer / d_alas, monolayer / d_gaas], N + 1)
random_ratios, random_q = [], []
for _ in range(20):
    left = rng.integers(-1, 2, 2 * N + 2) * unit
    right = rng.integers(-1, 2, 2 * N + 2) * unit
    pair = [quality(cavity_with_errors(n, left, right)) for n in (N, N + 1)]
    random_q.append(pair[0])
    random_ratios.append(pair[1] / pair[0])
assert abs(thick_ratio / r**2 - 1) < 0.02
assert max(abs(np.array(random_ratios) / r**2 - 1)) < 0.02

# Diffraction: frequency spread of a spot of radius a, k_side about 2/a.
# This scalar estimate uses the GaAs speed in every layer and ignores coupling
# to shear waves, which raises the spread for the spot below to roughly a third
# of a linewidth.
spot = 10e-6
k = 2 * np.pi * frequency / speed_gaas
spread = 0.5 * (2 / (spot * k))**2

# Damping: 1/Q = C T g^2/(rho v^2) * y/(1+y^2), y = omega*tau, is largest at
# y = 1. C is the heat capacity per volume, g a Grueneisen number of order 1.
# The maximum belongs to this model with a single relaxation time; it is not a
# strict bound on the damping.
grueneisen = 1.0
debye_speed = (3 / (speed_gaas**-3 + 2 * shear_gaas**-3))**(1 / 3)
atoms = rho_gaas / (0.5 * (69.723 + 74.922) * const.atomic_mass)


def damping_floor(temperature, heat_capacity):
    return 2 * rho_gaas * speed_gaas**2 / (
        heat_capacity * temperature * grueneisen**2)


cold, warm = 10.0, 300.0
heat_cold = 2 * np.pi**2 / 5 * const.k * (
    const.k * cold / (const.hbar * debye_speed))**3
floor_cold = damping_floor(cold, heat_cold)
floor_warm = damping_floor(warm, 3 * atoms * const.k)


def damped_ratio(q_int):
    return (1 / q[N] + 1 / q_int) / (1 / q[N + 1] + 1 / q_int)


assert abs(damped_ratio(floor_cold) / ratio[N] - 1) < 0.01

print(f"impedance ratio r                      {r:.3f}")
print(f"limit r^2                              {r**2:.4f}")
print(f"frequency                              {frequency/1e9:.1f} GHz")
print(f"GaAs density (rough)                   {rho_gaas:.0f} kg/m3")
print(f"AlAs density (rough)                   {rho_alas:.0f} kg/m3")
print(f"GaAs sound speed (rough)               {speed_gaas:.0f} m/s")
print(f"AlAs sound speed (from r)              {speed_alas:.0f} m/s")
print(f"GaAs quarter-wave layer                {d_gaas*1e9:.1f} nm")
print(f"AlAs quarter-wave layer                {d_alas*1e9:.1f} nm")
print(f"GaAs half-wave spacer                  {2*d_gaas*1e9:.1f} nm")
print(f"bilayers per mirror N                  {N}")
print(f"r^(2N)                                 {r**(2*N):.2f}")
print(f"mirror input impedance z_N             {z_mirror:.4e}")
print(f"mirror transmission 1-R                {leak:.4e}")
print(f"finesse pi sqrt(R)/(1-R)               {finesse:.1f}")
print(f"T_N                                    {delay_coefficient(N,1):.4f}")
print(f"T_(N+1)                                {delay_coefficient(N+1,1):.4f}")
print(f"limit of T_N, 1/(r-1)                  {1/(r-1):.4f}")
print(f"Q, N=20, formula                       {quality_formula(N):.1f}")
print(f"Q, N=20, layer equations               {q[N]:.1f}")
print(f"Q, N=20, transmission linewidth        {q_line:.1f}")
print(f"Q, N=21, formula                       {quality_formula(N+1):.1f}")
print(f"Q, N=21, layer equations               {q[N+1]:.1f}")
print(f"relative error of formula, N=20        {error[N]:.1e}")
print(f"energy lifetime, N=20                  {lifetime*1e9:.1f} ns")
for n in ratio:
    print(f"Q ratio, N={n:2d} to {n+1:2d}                  {ratio[n]:.4f}")
print(f"shift of ratio, N=20 to N=30           {ratio[30]-ratio[20]:.1e}")
print(f"one mirror only: limit                 {one_limit:.4f}")
print(f"one mirror only: computed, N=30        {one_ratio:.4f}")
print(f"dual layer order: Q ratio, N=30        {dual_ratio:.4f}")
print(f"free top: Q, N=20                      {q_free[0]:.1f}")
print(f"free top: Q / Q with two outlets       {q_free[0]/q[N]:.4f}")
print(f"free top: Q ratio, N=20 to 21          {q_free[1]/q_free[0]:.4f}")
print(f"AlAs 1% thick: frequency shift         {(w_thick.real-1)*100:.3f} %")
print(f"AlAs 1% thick: Q, N=20                 {q_thick[0]:.1f}")
print(f"AlAs 1% thick: Q ratio                 {thick_ratio:.4f}")
print(f"monolayer thickness (rough)            {monolayer*1e9:.3f} nm")
print(f"random errors: mean Q, 20 samples      {np.mean(random_q):.1f}")
print(f"random errors: lowest Q ratio          {min(random_ratios):.4f}")
print(f"random errors: highest Q ratio         {max(random_ratios):.4f}")
print(f"spot radius (rough)                    {spot*1e6:.1f} um")
print(f"scalar diffraction spread / linewidth  {spread*q[N]:.3f}")
print(f"GaAs shear speed (rough)               {shear_gaas:.0f} m/s")
print(f"Grueneisen number (rough)              {grueneisen:.1f}")
print(f"lowest Q in damping model, 10 K        {floor_cold:.1e}")
print(f"lowest Q in damping model, 300 K       {floor_warm:.0f}")
print(f"Q ratio with that damping, 10 K        {damped_ratio(floor_cold):.4f}")
print(f"Q ratio with that damping, 300 K       {damped_ratio(floor_warm):.4f}")
print("checks complete")
```

Output:

```
impedance ratio r                      1.184
limit r^2                              1.4019
frequency                              20.0 GHz
GaAs density (rough)                   5320 kg/m3
AlAs density (rough)                   3760 kg/m3
GaAs sound speed (rough)               4730 m/s
AlAs sound speed (from r)              5652 m/s
GaAs quarter-wave layer                59.1 nm
AlAs quarter-wave layer                70.7 nm
GaAs half-wave spacer                  118.2 nm
bilayers per mirror N                  20
r^(2N)                                 859.15
mirror input impedance z_N             1.1639e-03
mirror transmission 1-R                4.6450e-03
finesse pi sqrt(R)/(1-R)               674.8
T_N                                    5.4210
T_(N+1)                                5.4249
limit of T_N, 1/(r-1)                  5.4348
Q, N=20, formula                       4332.7
Q, N=20, layer equations               4332.8
Q, N=20, transmission linewidth        4332.7
Q, N=21, formula                       6077.6
Q, N=21, layer equations               6077.6
relative error of formula, N=20        1.1e-05
energy lifetime, N=20                  34.5 ns
Q ratio, N= 5 to  6                  1.5374
Q ratio, N=10 to 11                  1.4258
Q ratio, N=20 to 21                  1.4027
Q ratio, N=30 to 31                  1.4019
shift of ratio, N=20 to N=30           -8.3e-04
one mirror only: limit                 1.1673
one mirror only: computed, N=30        1.1673
dual layer order: Q ratio, N=30        1.4019
free top: Q, N=20                      8670.5
free top: Q / Q with two outlets       2.0011
free top: Q ratio, N=20 to 21          1.4025
AlAs 1% thick: frequency shift         -0.456 %
AlAs 1% thick: Q, N=20                 4331.4
AlAs 1% thick: Q ratio                 1.4027
monolayer thickness (rough)            0.283 nm
random errors: mean Q, 20 samples      4328.1
random errors: lowest Q ratio          1.4024
random errors: highest Q ratio         1.4027
spot radius (rough)                    10.0 um
scalar diffraction spread / linewidth  0.123
GaAs shear speed (rough)               3300 m/s
Grueneisen number (rough)              1.0
lowest Q in damping model, 10 K        9.0e+06
lowest Q in damping model, 300 K       432
Q ratio with that damping, 10 K        1.4024
Q ratio with that damping, 300 K       1.0268
checks complete
```
